**Sign change of the vibrational emission step at half transmission**

For a single level equally coupled to two leads and much wider than the mode quantum, a cold mode changes the differential conductance at $eV=\hbar\omega$ by $(2e^2/h)\gamma T^2(1-2T)$. Here $T$ is the transmission at the Fermi energy, $\gamma=4M^2/\Gamma^2$, $M$ is the electron–vibration coupling and $\Gamma$ the total level width. The program asserts this law against an order-$M^2$ current calculated from lesser and greater functions with full energy dependence. Lattice scattering states separately give the emission probability and the change $1-2T$ in transferred charge per emission. Inversion in phonon space confirms the factor $3-4T$ for an already excited mode, and counted transitions confirm the mode heating. In the example the step goes from +4.65 nS at $T=0.20$ to about −157 nS at $T=0.95$. The values labelled "full" keep the energy dependence but leave out the bias-dependent mean-field shift of the level, which is also of order $M^2$. Without this shift the sign change stays at 0.500; with it, the same slope differences cross at about 0.511. The output also shows how heating moves the sign change and how temperature broadens the threshold. For unequal couplings, the printed crossings 0.469 and 0.491 also leave out the mean-field shift, which would move them to about 0.58 and 0.40. They depend on the wide bias intervals used, because the differential conductance then has a logarithmic singularity at the threshold.

## Numerical check

```python
"""
Result under test: a level with equal couplings to two leads and a cold mode
changes its differential conductance at eV = hbar*omega by
    dG = (2e^2/h) * gamma * T^2 * (1 - 2T),    gamma = 4 M^2 / Gamma^2.
Gamma: total level width; M: coupling in M (b + b^+) d^+ d; T: transmission at
the Fermi energy (zero of energy); w: mode quantum; N: mode occupation.
Chemical potentials are +V/2 and -V/2, with V the bias energy.
Current corrections are in units of 2e/h and are divided by M^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(60)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2
# this map crowds the points at both ends, where logarithms are integrable
map_points = unit_nodes**2 * (3 - 2 * unit_nodes)
map_weights = unit_weights * 6 * unit_nodes * (1 - unit_nodes)


def level_for(T, gl, gr):
    return np.sqrt(gl * gr / T - (gl + gr)**2 / 4)


def filled_part(z, mu, eps, width):
    """Integral up to mu of A(E')/(2 pi)/(z - E' + i0), Lorentzian A."""
    p = eps - 0.5j * width
    q = np.conj(p)
    log_z = np.log(np.abs(mu - z)) - 1j * np.pi * (z > mu)
    first = (np.log(mu - p) - log_z - 2j * np.pi) / (z - p)
    second = (np.log(mu - q) - log_z) / (z - q)
    return 1j / (2 * np.pi) * (first - second)


def lead_currents(V, eps, w, gl, gr):
    """Order M^2 currents out of each lead from lesser/greater functions.
    The mean-field shift of the level is left out."""
    width = gl + gr
    mus, shares = (V / 2, -V / 2), (gl / width, gr / width)

    def green(E):
        return 1 / (E - eps + 0.5j * width)

    def occupation(E):
        return sum(s * (E < m) for s, m in zip(shares, mus))

    edges = sorted({m + k * w for m in mus for k in (-1, 0, 1)})
    total = np.zeros(2)
    for a, b in zip(edges[:-1], edges[1:]):
        E = a + (b - a) * map_points
        g = green(E)
        sigma = green(E - w)
        for s, m in zip(shares, mus):
            sigma = sigma + s * (filled_part(E + w, m, eps, width)
                                 - filled_part(E - w, m, eps, width))
        in_scatter = width * np.abs(green(E + w))**2 * occupation(E + w)
        d_spectral = -2 * np.imag(g**2 * sigma)
        d_filled = (np.abs(g)**2 * in_scatter + width * occupation(E)
                    * 2 * np.real(np.abs(g)**2 * g * sigma))
        for i, (gam, m) in enumerate(((gl, mus[0]), (gr, mus[1]))):
            total[i] += (b - a) * np.sum(
                map_weights * gam * ((E < m) * d_spectral - d_filled))
    return total


def slopes(eps, w, gl, gr):
    """Mean dI/dV below and above threshold from current differences."""
    i1, i2, i3, i4 = [lead_currents(f * w, eps, w, gl, gr)[0]
                      for f in (0.4, 0.8, 1.2, 1.6)]
    return (i2 - i1) / (0.4 * w), (i4 - i3) / (0.4 * w)


def threshold_step(eps, w, gl, gr):
    below, above = slopes(eps, w, gl, gr)
    return above - below


# The closed filled-state integral against direct principal-value quadrature
for z, mu in ((-0.2, 0.1), (0.3, 0.1)):
    def density(E):
        return 1 / ((E - 0.4)**2 + 0.25) / (2 * np.pi)
    tail = quad(lambda E: density(E) / (z - E), -np.inf, -20)[0]
    if z < mu:
        body = -(quad(density, -20, -1, weight='cauchy', wvar=z)[0]
                 + quad(density, -1, mu, weight='cauchy', wvar=z)[0])
    else:
        body = quad(lambda E: density(E) / (z - E), -20, mu, limit=200)[0]
    direct = body + tail - 1j * np.pi * density(z) * (z < mu)
    assert abs(filled_part(z, mu, 0.4, 1.0) - direct) < 1e-6


def lattice_events(eps, width):
    """Scattering states of an infinite chain at band centre, hopping -1."""
    half, k = 5, np.pi / 2
    n = 2 * half + 1
    H = np.zeros((n, n), complex)
    for j in range(n - 1):
        hop = np.sqrt(width / 4) if j in (half - 1, half) else 1.0
        H[j, j + 1] = H[j + 1, j] = -hop
    H[half, half] = eps
    H[0, 0] += -np.exp(1j * k)
    H[-1, -1] += -np.exp(1j * k)
    speed = 2 * np.sin(k)
    source = np.zeros((n, 2), complex)
    source[0, 0] = source[-1, 1] = 1j * speed
    psi = np.linalg.solve(-H, source)
    left_state_to_right = abs(psi[-1, 0])**2
    right_state_to_right = abs(psi[-1, 1] - 1)**2
    emission = abs(psi[half, 0])**2 * abs(psi[half, 1])**2 / speed**2
    return emission, left_state_to_right, right_state_to_right


def phonon_space_transmission(eps, n, M, w):
    """One electron, no filled states; sum over all final phonon numbers."""
    size = 14
    b = np.diag(np.sqrt(np.arange(1, size)), 1)
    H = eps * np.eye(size) + M * (b + b.T) + w * np.diag(np.arange(size))
    G = np.linalg.inv((n * w + 0.5j) * np.eye(size) - H)
    return 0.25 * np.sum(np.abs(G[:, n])**2)


def hot_factor(T):
    """Change per 2N in units of gamma T^2, and that of a cold lone electron."""
    eps, M, w = level_for(T, 0.5, 0.5), 1e-3, 1e-4
    t0 = phonon_space_transmission(eps, 0, M, w)
    t3 = phonon_space_transmission(eps, 3, M, w)
    scale = 4 * M**2 * T**2
    return (t3 - t0) / (6 * scale), (t0 - T) / scale


small_w = 1e-4
worst_step = 0.0
for T in (0.1, 0.3, 0.5, 0.625, 0.75, 0.95):
    eps = level_for(T, 0.5, 0.5)
    below, above = slopes(eps, small_w, 0.5, 0.5)
    scale = 4 * T**2
    deviation = abs((above - below) / scale - (1 - 2 * T))
    worst_step = max(worst_step, deviation)
    assert deviation < 0.01
    assert abs(below / scale - 2 * (1 - T)) < 0.01
    emission, t_left, t_right = lattice_events(eps, 1.0)
    assert abs(t_left - T) < 1e-10 and abs(emission / scale - 1) < 1e-10
    assert abs((above - below) / emission - (t_right - t_left)) < 0.01
    hot, lone = hot_factor(T)
    assert abs(hot - (3 - 4 * T)) < 0.01 and abs(lone - (3 - 4 * T)) < 0.01
left, right = lead_currents(0.03, 0.4, 0.02, 0.6, 0.4)
assert abs(left + right) < 1e-6 * abs(left)


def free_mode_balance(V):
    """Occupation and electronic damping from counted transitions, w = 1."""
    dE = 1e-3
    E = (np.arange(-6000, 6000) + 0.5) * dE
    up = down = 0.0
    for m1 in (V / 2, -V / 2):
        for m2 in (V / 2, -V / 2):
            up += dE * np.sum((E < m1) & (E - 1 > m2))
            down += dE * np.sum((E < m1) & (E + 1 > m2))
    return up / (down - up), down - up


for V in (1.02, 1.5, 2.0):
    N_free, damping_count = free_mode_balance(V)
    assert abs(N_free - (V - 1) / 4) < 2e-3
    assert abs(damping_count - 4) < 1e-2
N_near = free_mode_balance(1.02)[0]
heating_slope = 2 * 1.02 * N_near / 0.02
T_free = 5 / 8
cold = threshold_step(level_for(T_free, 0.5, 0.5), small_w, 0.5, 0.5)
cold /= 4 * T_free**2
assert abs(cold + heating_slope * hot_factor(T_free)[0]) < 0.02

# Thermal rounding, energies in kT, mode quantum 30 kT
E = np.arange(-100, 100, 0.05)
bias = np.arange(10, 50.01, 0.1)


def fermi(x):
    return 0.5 * (1 - np.tanh(x / 2))


rounded = []
for V in bias:
    fl, fr = fermi(E - V / 2), fermi(E + V / 2)
    n_plus = (fermi(E + 30 - V / 2) + fermi(E + 30 + V / 2)) / 2
    n_minus = (fermi(E - 30 - V / 2) + fermi(E - 30 + V / 2)) / 2
    rounded.append(0.05 * np.sum((fl - fr) * (1 + n_plus - n_minus)))
rounded = np.array(rounded)
u = bias - 30 + 1e-7
assert np.max(np.abs(rounded - u / (1 - np.exp(-u)))) < 1e-3
curvature = (rounded[2:] - 2 * rounded[1:-1] + rounded[:-2]) / 0.01
centre = bias[1:-1]
peak = np.argmax(curvature)
half_height = curvature[peak] / 2
low = np.interp(half_height, curvature[:peak + 1], centre[:peak + 1])
high = np.interp(-half_height, -curvature[peak:], centre[peak:])
thermal_width = high - low

# Worked example, energies in eV
width, M, w = 2.0, 0.05, 0.030
gamma = 4 * M**2 / width**2
G0 = 2 * sc.e**2 / sc.h
kB = sc.k / sc.e
N300 = 1 / np.expm1(w / (kB * 300))
print(f"level width Gamma = {width:.2f} eV")
print(f"coupling M = {M:.3f} eV")
print(f"mode quantum = {1e3*w:.1f} meV")
print(f"gamma = {gamma:.5f}")
print(f"conductance quantum 2e^2/h = {1e6*G0:.3f} uS")
print(f"largest test deviation of step/(gamma T^2) = {worst_step:.1e}")
for T in (0.2, 0.5, 0.6, 0.95):
    eps = level_for(T, width / 2, width / 2)
    step = gamma * T**2 * (1 - 2 * T)
    full = M**2 * threshold_step(eps, w, width / 2, width / 2)
    assert abs(full - step) < 0.1 * gamma * T**2
    hot = 2 * N300 * gamma * T**2 * (3 - 4 * T)
    print(f"T = {T:.2f}: level {eps:.3f} eV, elastic G {1e6*G0*T:.2f} uS")
    print(f"  emission gamma T^2 = {gamma*T**2:.3e}, 1-2T = {1-2*T:+.2f}")
    print(f"  step formula {1e9*G0*step:+.2f} nS, full {1e9*G0*full:+.2f} nS")
    print(f"  step/elastic G = {100*step/T:+.4f} %")
    print(f"  300 K mode occupation adds {1e9*G0*hot:+.2f} nS")


def crossing(gl, gr, sign):
    return brentq(lambda T: threshold_step(sign * level_for(T, gl, gr),
                                           w, gl, gr), 0.3, 0.7, xtol=1e-6)


print(f"crossing T, equal coupling, full = {crossing(1.0, 1.0, 1):.4f}")
print(f"crossing T, widths 1.2:0.8 eV, level above = "
      f"{crossing(1.2, 0.8, 1):.4f}")
print(f"crossing T, widths 1.2:0.8 eV, level below = "
      f"{crossing(1.2, 0.8, -1):.4f}")

outside_damping = 1e12


def electron_damping(T):
    return 2 * damping_count * gamma * T**2 * w * sc.e / sc.h


def heated_crossing_condition(T):
    s = electron_damping(T) / (electron_damping(T) + outside_damping)
    return (1 - 2 * T) + 0.5 * s * (3 - 4 * T)


T_heated = brentq(heated_crossing_condition, 0.4, 0.7)
print(f"outside damping of mode (chosen) = {outside_damping:.1e} 1/s")
print(f"electronic damping at T=0.5 = {electron_damping(0.5):.2e} 1/s")
print(f"crossing T with this heating = {T_heated:.4f}")
T_free_cross = brentq(lambda T: 1 - 2*T + 0.5*(3 - 4*T), 0.4, 0.8)
print(f"crossing T, mode damped by electrons only = {T_free_cross:.4f}")

softening = 2 * M**2 / w * (4 / width) / np.pi
print(f"mode softening at T=1: w^2 lowered by {100*softening:.1f} %")
eps = level_for(0.5, width / 2, width / 2)


def transmission(E):
    return (width / 2)**2 / ((E - eps)**2 + (width / 2)**2)


def filling(V):
    return sum(np.arctan((m - eps) / (width / 2)) for m in (V/2, -V/2)) / np.pi


level_shift = -2 * M**2 / w * (filling(w) - filling(0.0))
slope_T = (transmission(-1e-4) - transmission(1e-4)) / 2e-4
print(f"bias level shift, T=0.5: G changes by "
      f"{1e9*G0*3*slope_T*level_shift:+.2f} nS")
eps = level_for(0.2, width / 2, width / 2)
bend = (transmission(w / 2) + transmission(-w / 2)) / 2 - transmission(0)
print(f"smooth elastic change to threshold, T=0.2 = {1e9*G0*bend:+.2f} nS")
print(f"thermal width of d2I/dV2 peak = {thermal_width:.2f} kT/e")
for temperature in (4.2, 300.0):
    print(f"  at {temperature:.1f} K = "
          f"{1e3*thermal_width*kB*temperature:.2f} mV")
print(f"mode occupation at 300 K = {N300:.3f}")

neck, film, side = 0.5e-9, 5e-9, 50e-9
breakdown, barrier, mass = 10.0, 2.0, 0.4
field = w / neck / 1e8
kappa = np.sqrt(2 * mass * sc.m_e * barrier * sc.e) / sc.hbar
leak = sc.e**2/sc.h * side**2 * kappa/(2*np.pi*film) * np.exp(-2*kappa*film)
print(f"neck {1e9*neck:.1f} nm, film {1e9*film:.1f} nm, "
      f"cell side {1e9*side:.0f} nm")
print(f"rough AlN: breakdown {breakdown:.0f} MV/cm, barrier {barrier:.1f} eV, "
      f"mass {mass:.1f} m_e")
print(f"field on neck at threshold = {field:.2f} MV/cm")
print(f"field/breakdown = {field/breakdown:.3f}")
print(f"tunnel leakage through AlN film = {1e9*leak:.1e} nS")
assert field < breakdown and leak < 1e-3 * G0 * gamma * 0.2**2
print("all assertions hold")
```

It prints:

```
level width Gamma = 2.00 eV
coupling M = 0.050 eV
mode quantum = 30.0 meV
gamma = 0.00250
conductance quantum 2e^2/h = 77.481 uS
largest test deviation of step/(gamma T^2) = 2.2e-05
T = 0.20: level 2.000 eV, elastic G 15.50 uS
  emission gamma T^2 = 1.000e-04, 1-2T = +0.60
  step formula +4.65 nS, full +4.65 nS
  step/elastic G = +0.0300 %
  300 K mode occupation adds +15.56 nS
T = 0.50: level 1.000 eV, elastic G 38.74 uS
  emission gamma T^2 = 6.250e-04, 1-2T = +0.00
  step formula +0.00 nS, full -0.02 nS
  step/elastic G = +0.0000 %
  300 K mode occupation adds +44.20 nS
T = 0.60: level 0.816 eV, elastic G 46.49 uS
  emission gamma T^2 = 9.000e-04, 1-2T = -0.20
  step formula -13.95 nS, full -13.96 nS
  step/elastic G = -0.0300 %
  300 K mode occupation adds +38.19 nS
T = 0.95: level 0.229 eV, elastic G 73.61 uS
  emission gamma T^2 = 2.256e-03, 1-2T = -0.90
  step formula -157.33 nS, full -156.59 nS
  step/elastic G = -0.2138 %
  300 K mode occupation adds -127.64 nS
crossing T, equal coupling, full = 0.4998
crossing T, widths 1.2:0.8 eV, level above = 0.4688
crossing T, widths 1.2:0.8 eV, level below = 0.4908
outside damping of mode (chosen) = 1.0e+12 1/s
electronic damping at T=0.5 = 3.63e+10 1/s
crossing T with this heating = 0.5087
crossing T, mode damped by electrons only = 0.6250
mode softening at T=1: w^2 lowered by 10.6 %
bias level shift, T=0.5: G changes by +0.69 nS
smooth elastic change to threshold, T=0.2 = +1.53 nS
thermal width of d2I/dV2 peak = 5.44 kT/e
  at 4.2 K = 1.97 mV
  at 300.0 K = 140.65 mV
mode occupation at 300 K = 0.456
neck 0.5 nm, film 5.0 nm, cell side 50 nm
rough AlN: breakdown 10 MV/cm, barrier 2.0 eV, mass 0.4 m_e
field on neck at threshold = 0.60 MV/cm
field/breakdown = 0.060
tunnel leakage through AlN film = 1.8e-13 nS
all assertions hold
```
